# Critical AlGaN barrier thickness from the surface-donor model, part 1

(Sections cited here and not found follow in the second part.)

## The problem

An undoped, metal-polar AlGaN barrier of thickness $t$ lies on a thick GaN buffer. Its free surface carries donor states at an energy $E_D$ below the barrier's conduction-band edge. At the interface the conduction band of AlGaN lies $\Delta E_C$ above that of GaN, and the difference of the two polarizations leaves a net positive sheet charge $\sigma$ per area. Both layers have permittivity $\varepsilon$.

(a) Find the barrier thickness $t_{cr}$ at which electrons begin to collect on the GaN side of the interface at zero temperature.

(b) Find the sheet density $n_s$ for thicker barriers, neglecting the channel's own energy.

(c) Evaluate both for $E_D=1.65$ eV, $\Delta E_C=0.45$ eV, $\sigma=2.40\ \mu\text{C/cm}^2$, relative permittivity 9.5 and a transistor barrier of 20 nm. These are rough typical values for about 30 percent aluminium.

(d) Decide how far confinement, temperature and slow charge transfer change the answers.

Here $q>0$ is the elementary charge. Energies in the formulas are in joules; when they are given in eV, one factor $q$ cancels. Engineering units replace atomic units, which are unnatural for this problem.

## Hints

1. Add up the charge at the surface and at the interface. What must the total be if there is no field above the surface or deep in the buffer?
2. Before any transfer, compare the energy of an electron on a donor with that of the lowest state in the GaN. How does the difference depend on $t$?
3. Once some donors are ionized and others are not, at what energy does the Fermi level stand at the surface?
4. For (d), ask how the channel's energy behaves as its density goes to zero. Rescaling length in the Schrödinger and Poisson equations answers this without solving them.

## Full solution

### Charges and field

Let $z$ run from the surface into the crystal. In metal-polar material the polarization points towards the substrate, with magnitude $P_b$ in the barrier and $P_g$ in GaN. The bound charge is $-P_b$ at the surface and

$$\sigma=P_b-P_g>0$$

at the interface. The bound charge $+P_g$ at the far end of the buffer is taken to be compensated there. For the buffer to be free of field, the surface must then hold a compensating charge $+P_g$ even without an electron gas. The surface sheet before transfer is therefore $-P_b+P_g=-\sigma$. Calling the donors "neutral" in this model means that they hold no positive charge beyond this reference.

Now let $n_s$ electrons per area move from donors to the channel. The surface sheet becomes $-\sigma+qn_s$, and interface and channel together hold $\sigma-qn_s$. The sum is zero, as required. Gauss's law just below the surface gives the field component along $+z$ as $(-\sigma+qn_s)/\varepsilon$. It is negative while $qn_s<\sigma$, so the field points towards the surface and has magnitude

$$F=\frac{\sigma-qn_s}{\varepsilon}. \qquad (1)$$

An electron is pushed against the field, into the crystal. The conduction-band edge therefore falls by $qFt$ across the barrier. The fall is linear because the undoped barrier holds no charge.

### Why a thin barrier has no electron gas

Before transfer, $F=F_0=\sigma/\varepsilon$. Measure energies from the GaN band edge at the interface. The barrier edge at the interface lies at $\Delta E_C$, the barrier edge at the surface at $\Delta E_C+qF_0t$, and the donor level at

$$\Delta E_C+qF_0t-E_D .$$

In a thin barrier this is negative. A donor electron then has less energy than it would have in the GaN, and it stays where it is. Each added nanometre raises the donor level by the same amount, because the unscreened field does not depend on thickness. Transfer begins when the level reaches zero:

$$qF_0t_{cr}=E_D-\Delta E_C .$$

Inserting $F_0=\sigma/\varepsilon$ and dividing by $q\sigma/\varepsilon$ gives the answer to (a):

$$t_{cr}=\frac{\varepsilon\,(E_D-\Delta E_C)}{q\sigma}. \qquad (2)$$

The offset is subtracted because it lowers the destination: the larger the step down into GaN, the less potential drop is needed.

Formula (2) requires $\sigma>0$ and $E_D>\Delta E_C$. As $\sigma\to0^+$ the critical thickness diverges, since nothing lifts the donors. If $E_D<\Delta E_C$, the donor level lies above the GaN edge at any thickness. Electrons then transfer for every $t>0$, and there is no positive critical thickness.

### Density above threshold

When the donors are partly ionized, the Fermi level stands at the donor level at zero temperature. The surface band edge is then pinned at $E_D$ above the Fermi level, provided that the donors are dense enough not to be used up and can exchange electrons with the channel. Let $\mu(n_s)$ be the height of the Fermi level above the GaN edge at the interface. Going from the surface to the channel, the edge starts at $+E_D$, falls by $qFt$, steps down by $\Delta E_C$, and ends at $-\mu$:

$$E_D-qFt-\Delta E_C+\mu(n_s)=0 . \qquad (3)$$

Solve (3) for $F=(E_D-\Delta E_C+\mu)/(qt)$ and insert this into (1), written as $qn_s=\sigma-\varepsilon F$:

$$qn_s=\sigma-\frac{\varepsilon\,(E_D-\Delta E_C+\mu)}{qt}. \qquad (4)$$

With $\mu$ neglected, (2) turns the second term into $\sigma t_{cr}/t$, so that

$$n_s=\frac{\sigma}{q}\left(1-\frac{t_{cr}}{t}\right),\qquad t\ge t_{cr}. \qquad (5)$$

The density approaches $\sigma/q$ in a thick barrier. A fixed potential drop is then spread over a growing distance, so the field tends to zero and the channel charge cancels the interface charge. This limit takes $\sigma$ as fixed. In a real barrier with 30 percent aluminium roughly 40 percent of $\sigma$ is piezoelectric, and that part is reduced once the strained layer cracks or relaxes, at a thickness of several tens of nanometres.

An energy argument confirms this and also covers thinner barriers. Moving $n$ electrons per area costs $n(E_D-\Delta E_C)$ without the field, and the field stores $\varepsilon F^2t/2$ per area. With (1),

$$U(n)=n(E_D-\Delta E_C)+\frac{t(\sigma-qn)^2}{2\varepsilon},$$

$$\frac{dU}{dn}=E_D-\Delta E_C-\frac{qt(\sigma-qn)}{\varepsilon},\qquad \frac{d^2U}{dn^2}=\frac{q^2t}{\varepsilon}>0 .$$

Setting the first derivative to zero reproduces (5). For $t<t_{cr}$ the derivative is already positive at $n=0$ and increases from there. Since $n$ cannot be negative, the minimum lies at $n=0$.

### Numbers

The permittivity is $8.41\times10^{-13}$ F/cm. The unscreened field is

$$F_0=\frac{2.40\times10^{-6}\ \text{C/cm}^2}{8.41\times10^{-13}\ \text{F/cm}}=2.85\ \text{MV/cm}=0.285\ \text{V/nm}.$$

The required potential drop is $1.65-0.45=1.20$ V, so

$$t_{cr}=\frac{1.20\ \text{V}}{0.285\ \text{V/nm}}=4.2\ \text{nm},$$

or about 80 bohr. The polarization charge corresponds to $\sigma/q=1.50\times10^{13}\ \text{cm}^{-2}$. For the 20 nm barrier, (5) gives

$$n_s=1.498\times10^{13}\left(1-\frac{4.206}{20}\right)=1.18\times10^{13}\ \text{cm}^{-2}.$$

In this approximation the field has dropped to $1.20\ \text{V}/20\ \text{nm}=0.60$ MV/cm; the channel energy found below raises it to about 0.76 MV/cm.

The inputs limit the accuracy. With the other values fixed, 0.1 eV more in $E_D$ adds 0.35 nm to $t_{cr}$, and a polarization charge 10 percent smaller raises it to 4.7 nm. The permittivity 9.5 is close to the in-plane static value of GaN, whereas the field here lies along the $c$ axis, where the value is somewhat above 10. With 10.3, $t_{cr}$ rises to 4.56 nm and the 20 nm density from (5) falls to $1.16\times10^{13}\ \text{cm}^{-2}$.

### Does confinement move the threshold?

The electrons sit in a narrow well, and their lowest level lies above the band edge. One might therefore expect to add a confinement energy to (2). In the Hartree approximation at zero temperature this would be wrong, because the well is made by the electrons themselves.

Treat the barrier as a hard wall and let $x$ be the distance from it. With one occupied subband of mass $m$ and normalized wavefunction $\psi$, the equations are

$$-\frac{\hbar^2}{2m}\psi''+V\psi=E_0\psi,\qquad V''=-\frac{q^2n_s}{\varepsilon}\psi^2,$$

with $V(0)=0$ and $V'(0)=q^2n_s/\varepsilon$. The slope vanishes deep in the buffer. Set $x=Ls$, $\psi=\chi/\sqrt L$ and $V=\hbar^2v/(mL^2)$. The Poisson equation becomes

$$\frac{\hbar^2}{mL^4}\frac{d^2v}{ds^2}=-\frac{q^2n_s}{\varepsilon L}\chi^2
\quad\Rightarrow\quad
\frac{d^2v}{ds^2}=-\frac{mq^2n_sL^3}{\varepsilon\hbar^2}\chi^2 .$$

The choice

$$L=\left(\frac{\hbar^2\varepsilon}{mq^2n_s}\right)^{1/3}$$

makes the last coefficient 1. It also makes the initial slope $dv/ds=1$, since that slope contains the same combination. No parameter is left, so the level is a pure number times $\hbar^2/(mL^2)$:

$$E_0\propto n_s^{2/3}.$$

Filling the subband adds $\pi\hbar^2n_s/m$, which vanishes faster still. Hence $\mu\to0$ as $n_s\to0$, and (2) stands for a uniformly smeared surface charge. A self-consistent numerical solution with $m=0.20\,m_e$ gives levels of 3.80 meV at $10^{10}\ \text{cm}^{-2}$ and 15.20 meV at $8\times10^{10}\ \text{cm}^{-2}$. The ratio is 4.00, as $8^{2/3}=4$ requires.

The shape of the onset does change. Multiplying (4) by $qt/\varepsilon$ and using (2) gives

$$\frac{q\sigma}{\varepsilon}(t-t_{cr})=\mu(n_s)+\frac{q^2n_st}{\varepsilon}.$$

At small density the term in $n_s^{2/3}$ exceeds the linear ones. Just above threshold, therefore, $n_s\propto(t-t_{cr})^{3/2}$ at this level of theory, rather than the linear rise of (5).

Exchange is left out of this argument. For a strictly two-dimensional gas it changes the chemical potential by $-(2/\pi)k_Fq^2/(4\pi\varepsilon)$ with $k_F=\sqrt{2\pi n_s}$. This also vanishes at zero density, but only as $n_s^{1/2}$, more slowly than the Hartree level. At $10^{10}\ \text{cm}^{-2}$ it is already $-2.4$ meV against the level of 3.8 meV, and below about $7\times10^{8}\ \text{cm}^{-2}$ it exceeds the level. The thickness of the well reduces it to $-2.0$ meV at $10^{10}\ \text{cm}^{-2}$ and moves the crossing to about $3\times10^{8}\ \text{cm}^{-2}$. Correlation is left out as well, although at $10^{10}\ \text{cm}^{-2}$ the radius $1/\sqrt{\pi n_s}$ of the area per electron is about 22 effective Bohr radii. The three-halves law is therefore only the limiting form of the Hartree theory. Even there the local exponent is 1.37 at $10^{10}$, 1.27 at $10^{11}$ and 1.09 at $10^{12}\ \text{cm}^{-2}$, and with exchange added it is 1.02, 1.11 and 1.03 at these densities for a strictly two-dimensional gas, or 1.08, 1.14 and 1.05 when the thickness of the well is included. The one-subband picture itself holds at most up to about $7\times10^{11}\ \text{cm}^{-2}$, where the Fermi level reaches the flat band edge of the buffer, so the values at $10^{12}\ \text{cm}^{-2}$ continue it slightly beyond its range.

The smeared sheet also fails at the lowest densities. At $10^{10}\ \text{cm}^{-2}$ the ionized donors are about 100 nm apart but only 4 nm from the channel, and an electron behind the hard wall is bound to its own ionized donor by about 5 meV, or about 9.5 meV when the dielectric image of the free surface is included. This energy does not vanish with the density. It lowers the threshold by 0.02 to 0.03 nm, which is negligible against the uncertainty of the inputs but as large as the 10 K shift quoted below.

### The channel energy in the 20 nm barrier

Far above threshold $\mu$ is not small. A Hartree calculation at 300 K with several subbands, again behind a hard wall, puts the lowest level 0.40 eV and the Fermi level 0.51 eV above the band edge. By (4), this removes

$$\frac{\varepsilon\mu}{q^2t}=\frac{(8.41\times10^{-13}\ \text{F/cm})(0.509\ \text{V})}{(1.602\times10^{-19}\ \text{C})(2.0\times10^{-6}\ \text{cm})}\approx1.34\times10^{12}\ \text{cm}^{-2}.$$

A smaller thermal term acts the other way. If a fraction $p$ of the donors is ionized and a filled donor has two spin states, the surface edge lies at

$$E_D+k_BT\ln\frac{2p}{1-p}$$

above the Fermi level. With $10^{14}$ donors per cm$^2$, $p\approx0.106$. The logarithm is about $-1.44$, and the edge is lowered by 0.037 eV. This restores about $0.10\times10^{12}\ \text{cm}^{-2}$. The result is

$$n_s=(11.83-1.34+0.10)\times10^{12}\approx1.06\times10^{13}\ \text{cm}^{-2},$$

about 10 percent below the simple law. The hard wall is a crude assumption here, because the Fermi level found lies above the real step of 0.45 eV. With the finite step and a barrier mass of $0.25\,m_e$, 7 to 8 percent of the electrons lie in the barrier, the lowest level falls to 0.26 eV and the Fermi level to 0.37 eV. The density is then $1.10\times10^{13}\ \text{cm}^{-2}$, about 7 percent below the simple law, and this is the better estimate. It stays between $1.07$ and $1.11\times10^{13}\ \text{cm}^{-2}$ for donor densities from $1.2\times10^{13}$ to $10^{15}\ \text{cm}^{-2}$. With only $10^{13}$ donors per cm$^2$ they are used up: the density stops at that value and the surface edge rises to 2.0 eV. If the same donors also carry the compensating charge $+P_g$, the thermal term nearly vanishes and the density is $1.09\times10^{13}\ \text{cm}^{-2}$. A channel mass of $0.23\,m_e$ changes it by less than half a percent, and a permittivity of 10.3 lowers it to $1.07\times10^{13}\ \text{cm}^{-2}$. The strictly two-dimensional exchange estimate is a lowering of 0.08 eV, which to first order would return about $2\times10^{11}\ \text{cm}^{-2}$. The finite thickness of the well reduces this to about 0.05 eV and $1.3\times10^{11}\ \text{cm}^{-2}$, or 1 percent. Correlation is not included.

The critical thickness is about 4.2 nm, confinement does not shift it in the Hartree approximation with a uniformly smeared surface charge, and the channel energy lowers the 20 nm density to about $1.10\times10^{13}\ \text{cm}^{-2}$. What remains is the effect of temperature and slow charge transfer, a comparison with real transistors, and two variations: a surface without donors and a buffer that takes up charge.
